# Giant thermopower from exchange plus potential scattering

## 1. Premises and conventions

Electrons of charge $-e$, with $e>0$, move through a metal containing $n_i$ impurities of spin $S$ per unit volume. Energies $\omega$ and $\varepsilon$ are measured from the Fermi level, $f$ is the Fermi function, and $x=\omega/k_BT$. The thermopower $Q$ is defined by $\mathbf E=Q\nabla T$ at zero current, where $\mathbf E$ is the electrochemical field. Thermal averages are written

$$\langle F\rangle=\int d\omega\left(-\frac{\partial f}{\partial\omega}\right)F=\int_{-\infty}^{\infty}\frac{F\,dx}{4\cosh^2(x/2)} .$$

The model rests on six premises.

1. **Host.** The band is isotropic. Its velocity $v$ and its density of states $N$, per spin and volume, are constant over thermal energies. Phonons are omitted, so $Q$ is the diffusion thermopower.
2. **Impurities.** They scatter independently and in the s wave. There is no magnetic field, so the $2S+1$ spin states are degenerate.
3. **Potential.** Each impurity has a potential with an energy-independent phase shift $\delta_V$. Its standing waves behave as $\sin(kr+\delta_V)/r$ at large distance.
4. **Exchange.** Let $a_{\varepsilon\alpha}$ annihilate such a standing wave with spin $\alpha$, normalised to a delta function in energy. With Pauli matrices $\boldsymbol\sigma$ and a dimensionless antiferromagnetic coupling $g>0$,
$$H_J=g\sum_{\alpha\beta}\int_{-D}^{D}d\varepsilon\int_{-D}^{D}d\varepsilon'\,a^\dagger_{\varepsilon\alpha}X_{\alpha\beta}\,a_{\varepsilon'\beta},\qquad X=\tfrac12\boldsymbol\sigma\cdot\mathbf S .$$
Thus $g$ refers to waves already distorted by the potential.
5. **Background.** Other defects add elastic, isotropic scattering that is independent of energy.
6. **Regime.** We work through order $g^3$, with $k_BT/D\ll g\ll1$ and $g\ln(D/k_BT)\ll1$. Section 7 replaces the last condition.

## 2. What the thermopower measures

Write the s-wave element of the scattering matrix, averaged over spin states, as $1-2it(\omega)$. The retarded amplitude $t$ is then $\pi$ times the T-matrix element between energy-normalised states. Independent impurities give the self-energy $\Sigma=n_it/\pi N$ and the rate $-2\,\mathrm{Im}\,\Sigma/\hbar$. Adding the background as a constant $w_b$, we have

$$\frac1{\tau(\omega)}=\frac{2n_i}{\pi\hbar N}\,w(\omega),\qquad w=w_b-\mathrm{Im}\,t . \tag{1}$$

We call $w$ the scattering strength. For elastic, isotropic scattering, $\tau$ is also the relaxation time of the Boltzmann equation. An electron of energy $\omega$ is driven by the force $-e\mathbf E-\omega\nabla T/T$. The current vanishes when the thermal average of $\tau$ times this force vanishes, so

$$Q=-\frac{k_B}{e}\,\frac{\langle x/w\rangle}{\langle 1/w\rangle}. \tag{2}$$

> **Predict.** Which part of $w(\omega)$ produces a thermopower, the even part or the odd part?

Put $w=\bar w+\Delta w$ with $\bar w=\langle w\rangle$, and assume $|\Delta w|\ll\bar w$ at thermal energies. Then $1/w\simeq1/\bar w-\Delta w/\bar w^2$. Since $\langle x\rangle=0$ and $\langle\Delta w\rangle=0$,

$$Q=\frac{k_B}{e}\,\frac{\langle x\,\Delta w\rangle}{\bar w}. \tag{3}$$

The thermal weight is even, so the odd part of $w$ supplies the numerator. To the same order the resistivity, proportional to $1/\langle\tau\rangle$, is proportional to $\bar w$.

For a benchmark, consider free electrons with Fermi energy $E_F$ and constant $\tau$. The weight $1/w$ in Eq. (2) is replaced by $Nv^2\propto(1+\omega/E_F)^{3/2}$. Expanding for $k_BT\ll E_F$ and using $\langle x^2\rangle=\pi^2/3$ gives

$$Q_0=-\frac{\pi^2}{2}\,\frac{k_B}{e}\,\frac{k_BT}{E_F}. \tag{4}$$

The factor $k_BT/E_F$ arises because this weight varies on the scale $E_F$. An odd part of $w$ that varies on the scale $k_BT$ would carry no such factor.

## 3. Combining the two scatterers

> **Predict.** The exchange acts between standing waves that are already phase shifted. What phase does its amplitude acquire?

The scattering states of the potential with outgoing and incoming boundary conditions are the standing waves multiplied by $e^{i\delta_V}$ and $e^{-i\delta_V}$. The exchange amplitude has the first as its ket and the second as its bra, so it gains $e^{2i\delta_V}$. If $t_J$ is the amplitude computed from $H_J$ in the standing-wave basis, then $1-2it=e^{2i\delta_V}(1-2it_J)$, or

$$t=t_V+e^{2i\delta_V}t_J,\qquad t_V=-e^{i\delta_V}\sin\delta_V . \tag{5}$$

Taking the imaginary part and inserting it into Eq. (1) gives

$$w=w_b+\sin^2\delta_V-\cos2\delta_V\,\mathrm{Im}\,t_J-\sin2\delta_V\,\mathrm{Re}\,t_J . \tag{6}$$

The potential has rotated the real part of $t_J$ into the scattering rate. We need both parts of $t_J$.

## 4. The imaginary part of the exchange amplitude

At first order, the T matrix for an electron of energy $\omega$ is $M=gX$, an operator on the electron and impurity spins. At second order there are two processes.

In the first, the electron passes through an empty level $\varepsilon$. The weight is $(1-f)/(\omega-\varepsilon)$, and the spin factor is $\frac14\sigma^a\sigma^bS^aS^b$, summed over Cartesian indices.

In the second, an electron from an occupied level $\varepsilon$ jumps into the final state, and the incoming electron then fills the hole. The energy denominator is $\varepsilon-\omega$, and interchanging two fermions adds a minus sign, so the weight is $f/(\omega-\varepsilon)$. The impurity operators act in the reverse order.

> **Predict.** If the impurity operators commuted, $1-f$ and $f$ would add to one. What survives because they do not commute?

Use $\sigma^a\sigma^b=\delta^{ab}+i\epsilon^{abc}\sigma^c$ and $\epsilon^{abc}S^aS^b=iS^c$. The two spin factors become

$$\tfrac14\sigma^a\sigma^bS^aS^b=\tfrac14S(S+1)-\tfrac12X,\qquad \tfrac14\sigma^a\sigma^bS^bS^a=\tfrac14S(S+1)+\tfrac12X .$$

The Fermi function cancels from the spin-independent term. In the term proportional to $X$ it survives as $-\frac12(1-f)+\frac12f=f-\frac12$. Therefore

$$M=gX\,[1+g\,\ell(\omega)]+\dots,\qquad \ell(\omega)=\mathrm P\!\int_{-D}^{D}d\varepsilon\,\frac{f(\varepsilon)-\frac12}{\omega-\varepsilon}, \tag{7}$$

where $\mathrm P$ denotes the principal value. The dots stand for two terms of order $g^2$: the spin-independent term and the anti-Hermitian term from the poles of the denominators.

The optical theorem gives $-\mathrm{Im}\,t_J=\pi^2\,\mathrm{tr}\,M^\dagger M$, with $\mathrm{tr}$ the average over spin states. No Pauli factor appears, because the retarded amplitude adds electron scattering, with weight $1-f(\omega)$, to hole scattering, with weight $f(\omega)$. A process that leaves an extra electron–hole pair behind needs two vertices, so its probability starts at $g^4$. Through order $g^3$ the scattering is therefore elastic, as Section 2 required.

We have $\mathrm{tr}\,X=0$ and $\mathrm{tr}\,X^2=S(S+1)/4$. The spin-independent term does not interfere with $gX$, because $X$ is traceless. The anti-Hermitian term cancels between the two cross products. What remains is

$$-\mathrm{Im}\,t_J=Ag^2\,[1+2g\,\ell(\omega)],\qquad A=\frac{\pi^2}{4}S(S+1). \tag{8}$$

Since $f-\frac12$ is odd, $\ell$ is even, and Eq. (8) contributes nothing to the numerator of Eq. (3). It does contribute to $\bar w$. Integrating Eq. (7) by parts for $|\omega|,k_BT\ll D$ gives

$$\ell(\omega)=\ln\frac{D}{k_BT}-\int_{-\infty}^{\infty}\frac{\ln|x-x'|\,dx'}{4\cosh^2(x'/2)},\qquad \bar\ell\equiv\langle\ell\rangle=\ln\frac{D}{k_BT}-c . \tag{9}$$

Here $c$ is the thermal average of $\ln|x-x'|$ over both variables. Quadrature gives $c$ = 0.261.

## 5. The real part from causality

> **Predict.** The function $-\mathrm{Im}\,t_J$ has an even logarithmic peak, rounded on the scale $k_BT$. What are the parity and the energy scale of its Kramers–Kronig partner?

The retarded amplitude is analytic in the upper half-plane. It has no constant term, because the first-order average $\mathrm{tr}\,X$ vanishes. Its dispersion relation is therefore

$$\mathrm{Re}\,t_J(\omega)=\frac{Ag^2}{\pi}\,\mathrm P\!\int_{-D}^{D}d\varepsilon\,\frac{1+2g\,\ell(\varepsilon)}{\omega-\varepsilon}. \tag{10}$$

The term of order $g^2$ integrates to

$$\frac{Ag^2}{\pi}\ln\frac{D+\omega}{D-\omega}\simeq\frac{2Ag^2}{\pi}\,\frac{\omega}{D}.$$

For the term of order $g^3$, continue Eq. (7) to complex energy $z$:

$$L(z)=\int_{-D}^{D}d\varepsilon\,\frac{f(\varepsilon)-\frac12}{z-\varepsilon},\qquad L(\omega+i0)=\ell(\omega)+\frac{i\pi}{2}\tanh\frac{\omega}{2k_BT}.$$

The boundary value holds for $|\omega|<D$. It follows from $\mathrm{Im}\,(\omega-\varepsilon+i0)^{-1}=-\pi\delta(\omega-\varepsilon)$ and $f(\omega)-\frac12=-\frac12\tanh(x/2)$.

The function $-iL$ is analytic in the upper half-plane, vanishes at infinity and has imaginary part $-\ell$ on the real axis. Its own dispersion relation reads

$$\frac1\pi\,\mathrm P\!\int_{-\infty}^{\infty}d\varepsilon\,\frac{\ell(\varepsilon)}{\omega-\varepsilon}=\frac\pi2\tanh\frac{\omega}{2k_BT}.$$

Equation (10) lacks the region $|\varepsilon|>D$ of this integral. There $\ell\simeq\frac12\ln(1-D^2/\varepsilon^2)$, and pairing $\varepsilon$ with $-\varepsilon$ turns the kernel into $2\omega/(\omega^2-\varepsilon^2)$. The missing piece is thus of order $\omega/D$. Dropping the terms of order $\omega/D$, we obtain

$$\mathrm{Re}\,t_J=\pi Ag^3\tanh\frac{\omega}{2k_BT}. \tag{11}$$

At thermal energies the dropped $g^2$ term is smaller than this by a factor of order $k_BT/gD$, which premise 6 makes small. The real part is odd and varies on the scale $k_BT$, and its height is independent of temperature.

## 6. The thermopower

Insert Eqs. (8) and (11) into Eq. (6):

$$w=w_b+\sin^2\delta_V+Ag^2(1+2g\ell)\cos2\delta_V-\pi Ag^3\sin2\delta_V\tanh\frac x2 . \tag{12}$$

> **Predict.** May we replace $\tanh(x/2)$ by its tangent at the Fermi level when we evaluate Eq. (3)?

We may not, because it bends within the thermal window. The tangent would give $\langle x^2\rangle/2=\pi^2/6$. The full average, with $u=x/2$ and one integration by parts, is

$$\left\langle x\tanh\frac x2\right\rangle=\int_{-\infty}^{\infty}\frac{u\tanh u}{\cosh^2u}\,du=\frac12\int_{-\infty}^{\infty}\frac{du}{\cosh^2u}=1 .$$

Equation (3) now gives the result

$$\boxed{\,Q=-\frac{k_B}{e}\,\frac{\pi^3}{4}\,\frac{S(S+1)\,g^3\sin2\delta_V}{\bar w}\,} \tag{13}$$

with the total scattering strength

$$\bar w=w_b+\sin^2\delta_V+Ag^2(1+2g\bar\ell)\cos2\delta_V .$$

No factor $k_BT/E_F$ appears, and temperature enters through the logarithm $\bar\ell$ alone. The ratio $Q/Q_0$ therefore contains the large factor $E_F/k_BT$, which is the sense in which this thermopower is giant.

For $-\pi/2<\delta_V<0$, the odd term in Eq. (12) scatters electrons above the Fermi level more strongly than those below it. The states below it then conduct better, and $Q$ is positive.

## 7. Summing the leading logarithms

> **Predict.** If the cutoff $D$ is changed, how must $g$ change to leave the amplitude (7) fixed?

By Eq. (9), $\partial\ell/\partial\ln D=1$. Holding $g+g^2\ell$ fixed requires $dg/d\ln D=-g^2$ at lowest order, so $1/g-\ln D$ is invariant. We now add the premise of poor man's scaling: at leading logarithmic order, the low-energy amplitude depends on $g$ and $D$ through this invariant. Define the invariant coupling and the Kondo temperature by

$$g_T=\frac{g}{1-g\bar\ell}=\frac1{\ln(T/T_K)},\qquad k_BT_K=D\,e^{-c-1/g}. \tag{14}$$

Substitute $g=g_T/(1+g_T\bar\ell)$ into Eq. (12). Through third order, $g^2(1+2g\ell)$ becomes $g_T^2[1+2g_T(\ell-\bar\ell)]$ and $g^3$ becomes $g_T^3$. The cutoff has dropped out of $\ell-\bar\ell$, and the thermal average of this difference is zero. Hence

$$Q=-\frac{k_B}{e}\,\frac{\pi A\,g_T^3\sin2\delta_V}{w_b+\sin^2\delta_V+Ag_T^2\cos2\delta_V}. \tag{15}$$

In this form the condition $g\ln(D/k_BT)\ll1$ is replaced by $g_T\ll1$, that is, $\ln(T/T_K)\gg1$.

## 8. Symmetry and dilution

> **Predict.** For which phase shifts does the effect vanish, and what do the other defects do to it?

The particle–hole transformation $a_{\varepsilon\uparrow}\to a^\dagger_{-\varepsilon\downarrow}$, $a_{\varepsilon\downarrow}\to-a^\dagger_{-\varepsilon\uparrow}$ leaves the spin density, and hence $H_J$, unchanged. It reverses $\delta_V$, because a hole scatters with the conjugate phase. Accordingly, Eq. (12) is unchanged when $\omega$ and $\delta_V$ both change sign.

The impurity is particle–hole symmetric when $e^{2i\delta_V}$ is real, that is, for $\delta_V=0$ or $\pi/2$ modulo $\pi$. Then $w$ is even and Eq. (2) gives $Q=0$. The thermopower also vanishes for $g=0$, so both scatterers are needed.

The background adds to the denominator of Eq. (3) and leaves its numerator unchanged. Write $\bar w=w_i+w_b$, and let $Q_i$ be the thermopower at $w_b=0$, which is independent of $n_i$. The impurity and background resistivities $R_i$ and $R_b$ stand in the ratio $w_i:w_b$, so

$$Q=\frac{R_i}{R_i+R_b}\,Q_i . \tag{16}$$

This is the Nordheim–Gorter rule, the resistivity-weighted mean of the separate thermopowers, for a background whose own thermopower is zero.

## 9. Numerical illustration: a model of Ce in LaAl₂

Represent each Ce ion in LaAl₂ by an isotropic doublet with an assumed spin $S$ = 0.5. Assume also $g$ = 0.08, $D/k_B$ = 5000 K, $\delta_V$ = −0.4 rad and, for the benchmark, $E_F$ = 5 eV. The results below belong to this model and are not properties of the real alloy. Take $T$ = 10 K.

The band-edge parameter is $k_BT/gD$ = 0.025. The product $g\bar\ell$ = 0.48 is not small, so we use Eq. (15).

> **Predict.** What is the sign of $Q_i$, and how does its size compare with that of $Q_0$?

| Quantity | Value |
|---|---|
| Averaged logarithm $\bar\ell$, Eq. (9) | 5.95 |
| Coupling $g_T$, Eq. (14) | 0.153 |
| Kondo temperature $T_K$, Eq. (14) | 0.014 K |
| Height of the odd term, $-\pi Ag_T^3\sin2\delta_V$ | 0.0149 |
| Impurity scattering strength $w_i$ | 0.182 |
| Thermopower $Q_i$, Eq. (15) with $w_b=0$ | 7.05 × 10⁻⁶ V/K |
| Benchmark $Q_0$, Eq. (4) | −7.33 × 10⁻⁸ V/K |

The odd term is less than a tenth of $w_i$, in keeping with the expansion that led to Eq. (3). The model's thermopower is positive, opposite in sign to the benchmark, and 96 times as large in magnitude.

With an assumed background strength $w_b$ = 0.5, the impurities supply the fraction 0.267 of the resistivity. Equation (16) then reduces the thermopower to 1.88 × 10⁻⁶ V/K.